# Specularity of a rough copper surface at normal and grazing incidence

**Setting.** Conduction electrons in a narrow copper conductor strike its surface. Specularity $p$ is the fraction of the reflected flux that stays in the coherent mirror beam; the rest leaves that beam, over an angular range set by the lateral scale of the roughness (part (h)). Copper is treated as a free-electron metal with one conduction electron per atom, on a face-centred cubic lattice with cube edge $a=0.36$ nm (a rough value). The surface height $h$ has mean zero and rms value $s=0.1$ nm. The angle of incidence $\theta$ is measured from the surface normal.

Algebra is in atomic units ($\hbar=m=e=1$); numbers are in nm and eV. The metal fills $z>h$, so the incoming wave varies as $e^{-ik_zz}$ and the reflected wave as $e^{+ik_zz}$, with $k_z=k_F\cos\theta>0$.

## Part (a)

**Question.** Find the Fermi wavenumber, wavelength and energy.

**Answer.** In a periodic box of volume $V$, each allowed wavevector occupies a volume $(2\pi)^3/V$ of wavevector space and holds two electrons, one per spin. Filling a sphere of radius $k_F$ gives the density

$$n=\frac{2}{V}\,\frac{V}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2}.$$

The cubic cell contains four atoms, so $n=4/a^3$ and

$$k_F=(3\pi^2n)^{1/3}=\frac{(12\pi^2)^{1/3}}{a}=\frac{4.911}{0.36\ \text{nm}}=13.64\ \text{nm}^{-1}.$$

Hence $\lambda_F=2\pi/k_F=0.461$ nm, and $E_F=k_F^2/2$ converts to 7.09 eV. The last digits follow the rough $a$: with $a=0.3615$ nm these become $k_F=13.58$ nm$^{-1}$ and $E_F=7.03$ eV, and $p(0)$ of part (e) moves from $5.9\times10^{-4}$ to $6.2\times10^{-4}$. The roughness is about a fifth of the wavelength, so it cannot be dismissed as small without looking at the angle.

## Part (b)

**Question.** A flat surface at height $h$ is a potential step $V_0>E_F$, measured from the band bottom. How does the reflection amplitude depend on $h$?

**Answer.** The wavevector along a flat surface is conserved, so its kinetic energy cancels from both sides of the energy balance. Outside the metal the wave decays with

$$\kappa=\sqrt{2V_0-k_z^2}.$$

The normal part of the wavefunction is

$$\psi=\begin{cases}e^{-ik_zz}+r\,e^{ik_zz}, & z>h,\\ B\,e^{\kappa(z-h)}, & z<h.\end{cases}$$

Continuity of $\psi$ and of its derivative at $z=h$ requires

$$e^{-ik_zh}+r e^{ik_zh}=B,\qquad -ik_ze^{-ik_zh}+ik_zr e^{ik_zh}=\kappa B.$$

Insert the first equation in the second and collect the terms in $r$:

$$r e^{ik_zh}(ik_z-\kappa)=e^{-ik_zh}(\kappa+ik_z).$$

Therefore

$$r(h)=-\frac{\kappa+ik_z}{\kappa-ik_z}\,e^{-2ik_zh}=r(0)\,e^{-2ik_zh}.$$

The fraction has modulus one, so reflection is total. Penetration into the barrier adds a phase that does not depend on $h$. The height enters through the phase $2k_zh$: the factor 2 comes from the path in and out, and the cosine from the fact that a height shift affects the normal motion alone.

## Part (c)

**Question.** The surface consists of $N$ equal patches with independent heights from one distribution. Each patch reflects locally as in part (b). Find the mean power in the specular beam and in the other diffraction orders.

**Answer.** Consider a row of patches labelled $j=1,\dots,N$, represent each by a single point at its centre, and drop the common factor $r(0)$. The amplitude of order $m$ is

$$A_m=\frac1N\sum_{j=1}^{N}e^{-2ik_zh_j}e^{-2\pi imj/N},$$

with $m=0$ the specular order. This phase-screen description ignores the change of normal velocity between orders, a point taken up in part (h). Define

$$\chi=\langle e^{-2ik_zh}\rangle,\qquad p=|\chi|^2.$$

In $\langle|A_0|^2\rangle$ there are $N$ terms with equal indices, each equal to 1. The $N(N-1)$ terms with different indices factorize, because the heights are independent, and each gives $|\chi|^2$:

$$\langle|A_0|^2\rangle=\frac{N+N(N-1)p}{N^2}=p+\frac{1-p}{N}.$$

For $m\neq0$ the unequal-index terms carry the factor $e^{-2\pi im(j-l)/N}$. Summed over all $j,l$ this factor gives zero. The terms $j=l$ contribute $N$ to that sum, so the unequal terms contribute $-N$. Thus

$$\langle|A_m|^2\rangle=\frac{N-Np}{N^2}=\frac{1-p}{N}.$$

The total is $p+N(1-p)/N=1$. For large $N$ the specular order keeps the fraction $p$, while the remainder is spread evenly over the $N$ orders of this point model. This even spread is the sense in which the roughness is uncorrelated. For flat patches of finite width, the power in order $m$ is also multiplied by the diffraction pattern of one patch, $[\sin(\pi m/N)/(\pi m/N)]^2$, and orders beyond these $N$ carry the rest. The specular power is unchanged.

As a test, 1000 random Gaussian screens of 4096 patches were Fourier transformed. At 80° the mean specular power was 0.7989, against 0.7990 expected. At 0° it was $8.46\times10^{-4}$, against $8.29\times10^{-4}$ expected; that number includes the finite-$N$ term and so lies above $p$ itself.

## Part (d)

**Question.** Evaluate $p$ for Gaussian heights, and give its limit for small $k_zs$.

**Answer.** The average is

$$\chi=\frac{1}{\sqrt{2\pi}\,s}\int_{-\infty}^{\infty}\exp\!\left(-\frac{h^2}{2s^2}-2ik_zh\right)dh.$$

Complete the square in the exponent:

$$-\frac{h^2}{2s^2}-2ik_zh=-\frac{(h+2ik_zs^2)^2}{2s^2}-2k_z^2s^2.$$

The integrand is analytic and vanishes at both ends of the strip between the real axis and the shifted line, so the shift leaves the Gaussian integral unchanged. It cancels the prefactor, leaving $\chi=e^{-2k_z^2s^2}$. Squaring the modulus doubles the exponent:

$$p(\theta)=e^{-4k_F^2s^2\cos^2\theta}=\exp\!\left[-\left(\frac{4\pi s}{\lambda_F}\right)^2\cos^2\theta\right].$$

This is Soffer's formula for uncorrelated roughness. For small $k_zs$ it becomes $p\approx1-4k_z^2s^2$. Within the local-phase model, that leading loss needs no Gaussian assumption: for any zero-mean distribution with finite variance, $\chi\approx1-2k_z^2s^2$, and squaring gives the same result. As $\theta\to90^\circ$, $k_z\to0$ and the formula gives $p\to1$.

## Part (e)

**Question.** Show that $p<0.001$ at normal incidence and that $p$ is near 0.8 at 80°. How much room does the first statement have, and at what angle is $p=1/2$?

**Answer.** Let $A=4k_F^2s^2$. Then

$$A=4(13.64\times0.1)^2=7.44,\qquad p(0)=e^{-7.44}=5.9\times10^{-4}<0.001.$$

At 80°, $\cos^2\theta=0.03015$, so

$$A\cos^2\theta=7.443\times0.03015=0.224,\qquad p(80^\circ)=e^{-0.224}=0.80.$$

The rms phase $2k_zs$ is the square root of the exponent. It is 2.73 rad at normal incidence, enough, for Gaussian heights, to scramble the reflected wave, and 0.47 rad at 80°, where most of the wave still adds in phase.

Setting $p(0)=0.001$ gives the critical roughness

$$s_c=\frac{\sqrt{\ln1000}}{2k_F}=\frac{2.628}{2\times13.64}\ \text{nm}=0.0963\ \text{nm}=0.963\ \text{angstrom}.$$

The given roughness exceeds this by only about 4 percent of $s_c$. The bound is also sensitive to $k_F$: a Fermi radius 5 percent smaller gives $p(0)=1.2\times10^{-3}$ and breaks it, while one 5 percent larger gives $2.7\times10^{-4}$. The same changes move $p(80^\circ)$ only to 0.82 and 0.78.

For $p=1/2$ the exponent must equal $\ln2$:

$$\cos\theta=\sqrt{\frac{\ln2}{A}}=\sqrt{\frac{0.693}{7.443}}=0.305,\qquad\theta=72.2^\circ.$$

## Part (f)

**Question.** Electrons arrive from an isotropic distribution. Find the mean specularity weighted by arriving flux.

**Answer.** The number arriving per unit time is proportional to the normal velocity, hence to $\mu=\cos\theta$, and the solid angle contributes $d\mu$. The normalized weight is $2\mu\,d\mu$ on $0<\mu<1$. With $u=\mu^2$,

$$\bar p=\int_0^12\mu\,e^{-A\mu^2}d\mu=\int_0^1e^{-Au}du=\frac{1-e^{-A}}{A}=0.134.$$

For small $A$ this tends to $1-A/2$, and for large $A$ to $1/A$. The algebraic fall at large $A$ comes from electrons with $\mu$ up to about $1/\sqrt A$, which stay largely specular and bring a fraction of about $1/A$ of the flux. The flux arriving beyond an angle $\theta_1$ is $\int_0^{\cos\theta_1}2\mu\,d\mu=\cos^2\theta_1$, and its share of $\bar p$ is $(1-e^{-A\cos^2\theta_1})/(1-e^{-A})$. Electrons beyond 70° thus bring 12 percent of the flux but 58 percent of $\bar p$; those beyond 80° bring 3 percent of the flux and 20 percent of $\bar p$. The Gaussian surface considered here, although it has $p=0.80$ at 80°, therefore removes about 87 percent of the total arriving flux from the mirror beam; how far that flux is deflected is a separate question, taken up in part (h). The mean $\bar p$ weights electrons by arrival rate, not by their contribution to a current along the conductor.

## Part (g)

**Question.** Keep $s$ fixed but replace the Gaussian by (i) two equally likely heights $\pm s$, and (ii) a uniform distribution. Which of the two results in part (e) survives?

**Answer.** For two levels,

$$\chi=\tfrac12\left(e^{-2ik_zs}+e^{2ik_zs}\right)=\cos(2k_zs),\qquad p=\cos^2(2k_zs).$$

A uniform distribution on $-b<h<b$ has variance $b^2/3$, so $b=\sqrt3\,s$. Its average is

$$\chi=\frac1{2b}\int_{-b}^{b}e^{-2ik_zh}dh=\frac{\sin(2k_zb)}{2k_zb},\qquad p=\left[\frac{\sin(2\sqrt3k_zs)}{2\sqrt3k_zs}\right]^2.$$

The values are:

| Heights | $p(0)$ | $p(80^\circ)$ |
|---|---:|---:|
| Gaussian | 0.0006 | 0.799 |
| Uniform | 0.045 | 0.795 |
| Two-level | 0.839 | 0.792 |

The grazing result survives. With $x=2k_zs$, all three expressions begin $1-x^2$ and first differ at order $x^4$, where the coefficients are $1/2$ (Gaussian), $2/5$ (uniform) and $1/3$ (two-level). At 80°, $x^2=0.224$, so these differences are below 0.01.

The normal-incidence bound does not survive. For two levels a distance $2s$ apart, the reflected waves differ in phase by $4k_Fs=5.46$ rad. This is not far from $2\pi$, so they are nearly back in step. The uniform distribution has a weaker revival: its $p$ passes through zero and rises again as $k_zs$ grows. For the Gaussian, $p$ only falls as $k_zs$ grows.

## Part (h)

**Question.** The derivation assumed that each patch reflects like a flat wall. Examine this with a hard sinusoidal wall $\zeta(x)=b\cos gx$ of the same rms height, with the plane of incidence along $x$. Then relate the model to real copper lines.

**Answer.** The rms height of a sinusoid is $b/\sqrt2$, so $b=\sqrt2\,s=0.141$ nm. In the local-phase model, averaging over one period gives the Bessel function $J_0$:

$$\chi=\frac1{2\pi}\int_0^{2\pi}e^{-2ik_zb\cos u}du=J_0(2k_zb),\qquad p=J_0^2(2k_zb).$$

This equals 0.162 at 0° and 0.794 at 80°. Solving the hard-wall problem numerically with its diffracted orders gives:

| Period (nm) | $p(0)$ | $p(80^\circ)$ |
|---:|---:|---:|
| 200 | 0.162 | 0.794 |
| 20 | 0.162 | 0.837 |
| 4 | 0.162 | 0.747 |

The local picture holds at normal incidence for all three periods, but at 80° it fails for the shorter two. The leading term in $b$ shows why. The wavefunction must vanish on the wall:

$$e^{-ik_z\zeta}+\sum_nr_ne^{ik_n\zeta+ingx}=0,\qquad k_n^2=k_F^2-(k_F\sin\theta+ng)^2.$$

At zeroth order $r_0=-1$. At first order the incident and specular waves each contribute $-ik_z\zeta$, so the diffracted waves must supply $2ik_zb\cos gx$. Hence $r_{\pm1}=ik_zb$. The flux of an order, relative to the incident flux, is $|r_n|^2\,\mathrm{Re}\,k_n/k_z$, and therefore

$$1-p\approx k_zb^2\left(\mathrm{Re}\,k_{+1}+\mathrm{Re}\,k_{-1}\right)=4k_zs^2\,\frac{\mathrm{Re}\,k_{+1}+\mathrm{Re}\,k_{-1}}{2}.$$

If both $k_{\pm1}$ are close to $k_z$, this is the earlier loss $4k_z^2s^2$. At 80°, $k_z=2.37$ nm$^{-1}$. For a 20 nm period one order is evanescent and carries no flux; the mean of the real parts is 1.87 nm$^{-1}$, so the loss falls. For a 4 nm period one order is again evanescent, but the other leaves at about 60° from the normal, with a much larger normal velocity than the specular beam, and the mean rises to 3.4 nm$^{-1}$, so the loss grows.

Since $k_{\pm1}^2=k_z^2\mp2gk_F\sin\theta-g^2$, the local picture at oblique incidence needs $2gk_F\sin\theta\ll k_z^2$. The period $L=2\pi/g$ must then satisfy

$$L\gg\frac{4\pi k_F\sin\theta}{k_z^2}\approx30\ \text{nm}\quad\text{at }80^\circ.$$

"Uncorrelated" must therefore not be read as a correlation length of atomic size. Patches must be wide enough for local reflection, yet small compared with the coherent beam. In copper at room temperature the mean free path, about 40 nm, limits the coherent width. The shifts of $k_{+1}$ and $k_{-1}$ cancel at first order in $g$, so the local value 0.794 is approached fairly quickly: the sinusoidal wall gives $p(80^\circ)\approx0.85$, 0.81 and 0.80 for periods of 30, 40 and 60 nm. With a coherent width near 40 nm this still leaves little room between the two conditions at 80°, so the value 0.80 is a result of the idealized model rather than a prediction for a real line.

Wide patches have a second consequence. By the single-patch pattern of part (c), about 90 percent of the non-specular power stays within $2\pi/w$ of the mirror wavevector along the surface, where $w$ is the patch width. For $w=30$ nm this is 0.21 nm$^{-1}$, or 1.5 percent of $k_F$, about 2° at 60° incidence, and the pattern is symmetric about the mirror direction. Such flux keeps almost all of its momentum along the wall. Where the local picture holds, $1-p$ therefore measures the loss from the coherent beam, not the momentum loss that raises the resistivity of a line, and it should not be inserted as the diffuse fraction of a transport model without a separate argument.

**Real copper.** An rms roughness of 0.1 nm is very smooth; patterned lines have edge roughness of very roughly 1 nm. At $s=1$ nm the exponent at 80° would be 100 times larger, about 22, and the formula would give negligible specularity even there. At the other extreme, a (111) copper surface with equal areas on two adjacent atomic levels has step height $a/\sqrt3=0.21$ nm and rms height 0.10 nm. Its heights follow the two-level case of part (g); at the unrounded rms height of 0.104 nm the free-electron model gives $p(0)=0.91$, against 0.0003 for Gaussian heights of the same rms value. This comparison illustrates the effect of height statistics only: real copper has a Fermi-surface neck along the (111) normal, so the bulk has no Fermi-energy states with zero wavevector along that surface, the states that describe normal incidence in the free-electron model. Within that model, and at fixed rms height, the normal-incidence number depends strongly on the height distribution. Real lines also have liners that electrons may enter, so reflection need not be total, and copper's Fermi surface has necks that a change of spherical radius does not describe; neither effect is sized here.

Two further effects can be sized. In a film 10 nm thick, $k_z$ is quantized in steps close to the hard-wall value $\pi/(10\ \text{nm})=0.314$ nm$^{-1}$; a shift of half a step moves $p(80^\circ)$ to 0.82 or 0.77. Thermal smearing of the Fermi edge at 300 K raises $p(0)$ by only about 0.1 percent of its value. Lattice vibration is a separate and larger effect: a Debye estimate for bulk copper gives an rms displacement of about 0.008 nm, and adding its square to $s^2$ lowers $p(0)$ by 4 to 5 percent. The numerical output lists the values used.

## Numbers as computed

```
input lattice constant (rough): 0.36 nm
input work function (rough): 4.5 eV
input temperature: 300 K
input rms roughness: 0.10 nm
Fermi wavenumber: 13.64 1/nm
Fermi wavelength: 0.461 nm
Fermi energy: 7.09 eV
counted electrons / required electrons: 0.9993
normal wavenumber at 80 deg: 2.369 1/nm
cos^2(80 deg): 0.03015
exponent at 0 deg: 7.443
exponent at 80 deg: 0.2244
specularity at 0 deg: 5.852e-04
specularity at 30 deg: 0.0038
specularity at 60 deg: 0.1555
specularity at 70 deg: 0.4186
specularity at 80 deg: 0.7990
matched-wave average at 0 deg: 5.852e-04
matched-wave average at 80 deg: 0.7990
patches per random screen: 4096
screen specular power at 0 deg, sampled: 8.456e-04, expected: 8.292e-04
screen specular power at 80 deg, sampled: 7.989e-01, expected: 7.990e-01
rms roughness for p(0) = 0.001: 0.0963 nm = 0.963 angstrom
angle where p = 1/2: 72.2 deg
flux-weighted mean specularity: 0.1343
two-level heights, p at 0 deg: 0.839
two-level heights, p at 80 deg: 0.792
uniform heights, p at 0 deg: 0.0448
uniform heights, p at 80 deg: 0.795
sinusoidal wall amplitude: 0.1414 nm
sinusoidal wall, local phase, p at 0 deg: 0.1621
sinusoidal wall, local phase, p at 80 deg: 0.7937
wall period 200 nm: p at 0 deg 0.1621, at 80 deg 0.7942
wall period 20 nm: p at 0 deg 0.1621, at 80 deg 0.8365
wall period 4 nm: p at 0 deg 0.1623, at 80 deg 0.7467
Fermi radius -5 %: p at 0 deg 1.21e-03, at 80 deg 0.817
Fermi radius +5 %: p at 0 deg 2.73e-04, at 80 deg 0.781
film thickness: 10 nm, kz spacing: 0.314 1/nm
p at 80 deg, kz half a spacing lower: 0.822
p at 80 deg, kz half a spacing higher: 0.775
thermal energy: 0.0259 eV
thermal change of p at 0 deg: 0.121 %
```
